\appendix
\section{Fractional revivals from Gauss sums}
\label{app:revivals}

\subsection{Premises and conventions}

Let $\phi_k$ be orthonormal energy eigenstates labelled by an integer $k$, counted from a reference level $k=0$. The initial state is
\begin{equation}
\psi(0)=\sum_k c_k\phi_k ,\qquad \sum_k |c_k|^2=1 .
\label{eq:initial}
\end{equation}
The premise on the spectrum is that every level with $c_k\neq 0$ has the energy
\begin{equation}
E_k=E_0+E'k+\tfrac12E''k^2 ,\qquad E'>0,\quad E''>0 .
\label{eq:spectrum}
\end{equation}
Here $E'$ and $E''$ are constants with the dimension of energy. With $h=2\pi\hbar$, define the classical period and the revival time by
\begin{equation}
T_{\mathrm{cl}}=\frac{h}{E'} ,\qquad T_{\mathrm{rev}}=\frac{2h}{E''} .
\label{eq:times}
\end{equation}
Since $E't/\hbar=2\pi t/T_{\mathrm{cl}}$ and $E''t/(2\hbar)=2\pi t/T_{\mathrm{rev}}$, the Schr\"odinger equation gives
\begin{equation}
\psi(t)=e^{-iE_0t/\hbar}\sum_k c_k\phi_k
\exp\!\left[-2\pi i\left(k\frac{t}{T_{\mathrm{cl}}}+k^2\frac{t}{T_{\mathrm{rev}}}\right)\right].
\label{eq:evolution}
\end{equation}

Dropping the quadratic phase defines a family of packets,
\begin{equation}
\Phi(\theta)=\sum_k c_k e^{-2\pi ik\theta}\phi_k ,\qquad \Phi(\theta+1)=\Phi(\theta) .
\label{eq:Phi}
\end{equation}
Apart from the phase of $E_0$, the state $\Phi(t/T_{\mathrm{cl}})$ is the packet evolved with the linear part of the spectrum. Adding $\theta'$ to its argument advances it by the time $\theta'T_{\mathrm{cl}}$. The states $\Phi(\theta+\theta')$ are called shifted copies below. Each has unit norm, because only the phases of the coefficients differ from those in \eqref{eq:initial}.

The times considered are
\begin{equation}
t=\frac pq\,T_{\mathrm{rev}} ,
\label{eq:fraction}
\end{equation}
with coprime positive integers $p$ and $q$. The aim is to write $\psi(t)$ as a finite sum of shifted copies and to find their number, positions and amplitudes.

\subsection{Periodicity of the quadratic phase}

At the time \eqref{eq:fraction} the quadratic phase factor is
\begin{equation}
f_k=e^{-2\pi ipk^2/q} .
\label{eq:fk}
\end{equation}
Because $(k+q)^2-k^2=q(2k+q)$ is a multiple of $q$, it satisfies $f_{k+q}=f_k$.

For even $q$ there is a further relation. From $(k+q/2)^2-k^2=qk+q^2/4$ follows
\begin{equation}
f_{k+q/2}=e^{-i\pi pq/2}f_k=(-1)^{q/2}f_k .
\label{eq:half}
\end{equation}
The last step uses that $p$ is odd, as it is coprime to an even number. Thus $f_k$ has the period $q/2$ when $q$ is divisible by 4, and it changes sign after $q/2$ steps when $q\equiv2\pmod 4$. This sign decides where the copies stand.

\subsection{Expansion in shifted copies}

A sequence of period $q$ has a finite Fourier expansion. Set
\begin{equation}
a_s=\frac1q\sum_{k=0}^{q-1}e^{-2\pi i(pk^2-sk)/q} ,\qquad s=0,\dots,q-1 .
\label{eq:gauss}
\end{equation}
These are quadratic Gauss sums divided by $q$. The geometric sum
\begin{equation}
\frac1q\sum_{s=0}^{q-1}e^{2\pi is(k'-k)/q}=
\begin{cases}1,& q\mid k'-k,\\ 0,&\text{otherwise,}\end{cases}
\label{eq:orth}
\end{equation}
inverts the definition:
\begin{equation}
\sum_{s=0}^{q-1}a_se^{-2\pi iks/q}
=\sum_{k'=0}^{q-1}f_{k'}\,\frac1q\sum_{s=0}^{q-1}e^{2\pi is(k'-k)/q}=f_k .
\label{eq:inverse}
\end{equation}
Replacing the quadratic phase in \eqref{eq:evolution} by this sum and exchanging the sums over $s$ and $k$ yields
\begin{equation}
\psi(t)=e^{-iE_0t/\hbar}\sum_{s=0}^{q-1}a_s\,
\Phi\!\left(\frac{t}{T_{\mathrm{cl}}}+\frac sq\right).
\label{eq:copies}
\end{equation}
The exchange is justified because the sum over $s$ is finite and each copy converges in norm.

\subsection{Moduli of the amplitudes}

Multiply \eqref{eq:gauss} by its complex conjugate, with summation index $m$ in the conjugate factor. The summand has period $q$ in $k$, so one may put $k=m+l$ and let $l$ run from $0$ to $q-1$. With $k^2-m^2=2ml+l^2$,
\begin{equation}
|a_s|^2=\frac1{q^2}\sum_{l=0}^{q-1}e^{-2\pi i(pl^2-sl)/q}
\sum_{m=0}^{q-1}e^{-4\pi ipml/q} .
\label{eq:mod1}
\end{equation}
The inner sum equals $q$ if $q$ divides $2pl$, and zero otherwise. As $p$ and $q$ are coprime, the condition is that $q$ divides $2l$.

For odd $q$ this leaves $l=0$, and
\begin{equation}
|a_s|^2=\frac1q\qquad(q\text{ odd}) .
\label{eq:odd}
\end{equation}
For even $q$ the terms $l=0$ and $l=q/2$ remain. The second has the phase factor $e^{-i\pi pq/2}e^{i\pi s}=(-1)^{q/2+s}$, so that
\begin{equation}
|a_s|^2=\frac1q\left[1+(-1)^{s+q/2}\right]\qquad(q\text{ even}) .
\label{eq:even}
\end{equation}
Half of the amplitudes vanish. The others have $|a_s|^2=2/q$ and belong to those $s$ that have the same parity as $q/2$.

Both cases are covered by a number of copies $r$ and an offset $\delta$:
\begin{equation}
\begin{array}{lll}
q\text{ odd}: & r=q, & \delta=0,\\
q\equiv0\pmod4: & r=q/2, & \delta=0,\\
q\equiv2\pmod4: & r=q/2, & \delta=\tfrac12 .
\end{array}
\label{eq:cases}
\end{equation}
For odd $q$ put $b_j=a_j$. For even $q$ put $b_j=a_{2j+2\delta}$, whose shift is $(2j+2\delta)/q=(j+\delta)/r$. Then
\begin{equation}
\begin{aligned}
\psi(t)&=e^{-iE_0t/\hbar}\sum_{j=0}^{r-1}b_j\,
\Phi\!\left(\frac{t}{T_{\mathrm{cl}}}+\frac{j+\delta}{r}\right),\\
|b_j|^2&=\frac1r .
\end{aligned}
\label{eq:result}
\end{equation}
Neighbouring copies are separated by the time $T_{\mathrm{cl}}/r$. The weights $|b_j|^2$ add up to 1. If the copies are mutually orthogonal, $1/r$ is the probability of finding the system in any one of them.

\subsection{Phases of the amplitudes}

The relative phases follow by completing the square modulo $q$. For odd $q$ the number $4p$ is coprime to $q$, so there is an integer $u$ with $4pu\equiv1\pmod q$. Then
\begin{equation}
-pk^2+sk\equiv-p(k-2us)^2+us^2\pmod q .
\label{eq:sqodd}
\end{equation}
As $k$ runs through all residues modulo $q$, so does $k-2us$. The sum over $k$ is therefore the one for $s=0$, and
\begin{equation}
a_s=a_0\,e^{2\pi ius^2/q}\qquad(q\text{ odd}) .
\label{eq:phodd}
\end{equation}

For even $q$ choose $v$ with $pv\equiv1\pmod q$ and write $s=\sigma+2j$ with $\sigma=2\delta$. Setting $k=k'+vj$ gives
\begin{equation}
-pk^2+(\sigma+2j)k\equiv-pk'^2+\sigma k'+vj(j+\sigma)\pmod q .
\label{eq:sqeven}
\end{equation}
Summation over $k'$ produces
\begin{equation}
a_{\sigma+2j}=a_\sigma\,e^{2\pi ivj(j+\sigma)/q}\qquad(q\text{ even}) .
\label{eq:pheven}
\end{equation}
One Gauss sum thus fixes all amplitudes for given $p$ and $q$.

\subsection{Atoms behind a periodic mask}

Consider atoms of mass $M$ that cross a thin grating of period $d$ at $t=0$. The model has four premises. The grating is unbounded along the transverse coordinate $x$. The incident wave has the transverse momentum $p_0=Mv_x>0$. The grating multiplies it by a function $g(x)$ of period $d$, normalised to $\int_0^d|g|^2dx=1$. Behind the grating the transverse motion is free, and the distance covered is $z=v_zt$ with a fixed speed $v_z$.

The transverse wave function keeps the condition $\psi(x+d)=e^{ip_0d/\hbar}\psi(x)$. Under this condition the eigenstates of the kinetic energy, normalised on one period, and their energies are
\begin{equation}
\phi_k(x)=\frac{e^{i(p_0/\hbar+2\pi k/d)x}}{\sqrt d} ,\qquad
E_k=\frac{(p_0+hk/d)^2}{2M} .
\label{eq:grating}
\end{equation}
Expanding the square reproduces \eqref{eq:spectrum} for every $k$, with $E'=hv_x/d$ and $E''=h^2/(Md^2)$. Hence
\begin{equation}
T_{\mathrm{cl}}=\frac d{v_x} ,\qquad
T_{\mathrm{rev}}=\frac{2Md^2}{h} .
\label{eq:talbottimes}
\end{equation}
The classical period is the time in which the transverse drift covers one grating period. In terms of the wavelength $\lambda=h/(Mv_z)$, the revival distance is
\begin{equation}
L_{\mathrm{rev}}=v_zT_{\mathrm{rev}}=\frac{2d^2}{\lambda} .
\label{eq:length}
\end{equation}

The coefficients $c_k$ are defined by $g(x)=d^{-1/2}\sum_kc_ke^{2\pi ikx/d}$, with convergence in mean square. Insertion into \eqref{eq:Phi} gives
\begin{equation}
\Phi(\theta,x)=e^{ip_0x/\hbar}g(x-\theta d) .
\label{eq:shift}
\end{equation}
A shift in time by $T_{\mathrm{cl}}/r$ is therefore a displacement by $d/r$. Now let $g=w^{-1/2}$ in slits of width $w$ centred at integer multiples of $d$, and $g=0$ between them. If $w<d/r$, the copies do not overlap, the cross terms in $|\psi|^2$ vanish, and \eqref{eq:result} becomes
\begin{equation}
|\psi(x,t)|^2=\frac1r\sum_{j=0}^{r-1}
\left|g\!\left(x-v_xt-\frac{j+\delta}{r}d\right)\right|^2 .
\label{eq:density}
\end{equation}

\subsection{Numerical illustration: Na behind a SiN grating}

The SiN grating is modelled as the binary mask just described, with a period $d=200$~nm and an assumed slit width $w=50$~nm. The Na atoms have the mass $M=22.99$~amu and the speeds $v_z=1000$~m/s and $v_x=1$~m/s. Equations \eqref{eq:talbottimes} and \eqref{eq:length} give
\begin{equation}
\begin{aligned}
T_{\mathrm{cl}}&=200~\mathrm{ns},\\
T_{\mathrm{rev}}&=4.61~\mu\mathrm{s},\\
L_{\mathrm{rev}}&=4.61~\mathrm{mm}.
\end{aligned}
\label{eq:numbers}
\end{equation}

Take $p/q=1/6$, which is reached after $t=768$~ns at the distance $z=0.768$~mm. As $6\equiv2\pmod4$, \eqref{eq:cases} gives $r=3$ and $\delta=\tfrac12$. The nonzero amplitudes have $s=1,3,5$. Direct summation of \eqref{eq:gauss} for $s=1$ gives
\begin{equation}
a_1=\frac{4+2e^{-2\pi i/3}}6=\frac{e^{-i\pi/6}}{\sqrt3} .
\label{eq:a1}
\end{equation}
Equation \eqref{eq:pheven} with $v=1$ and $\sigma=1$ then supplies
\begin{equation}
a_3=a_1e^{2\pi i/3}=\frac{i}{\sqrt3} ,\qquad a_5=a_1 .
\label{eq:a35}
\end{equation}

The spacing of the slit images is $d/3=66.7$~nm. It exceeds $w$, so \eqref{eq:density} applies and leaves dark gaps of $16.7$~nm. The drift amounts to $v_xt/d=3.84$ grating periods. Modulo $d$, and measured from a slit centre of the grating, the images with $s=1,3,5$ are centred at
\begin{equation}
x=1.5~\mathrm{nm},\quad
68.2~\mathrm{nm},\quad
134.9~\mathrm{nm}.
\label{eq:positions}
\end{equation}
Each image carries one third of the transmitted probability per grating period.